# Locating Trapped Oxide Electrons from Two Fixed-Current Tunnelling Voltages

## The problem

An n-channel 4H-SiC MOSFET has a p-type body, an n⁺ polysilicon gate and an SiO₂ gate oxide of thickness $d=50$ nm and relative permittivity 3.9. Source, drain and body are grounded. The gate voltage that drives a tunnelling current of 1 µA/cm² is read in both polarities, before and after a stress that traps electrons in the oxide:

- With the gate positive, electrons enter the oxide from the substrate. The voltage magnitude rises by $A=0.6$ V.
- With the gate negative, electrons enter from the gate. The voltage magnitude rises by $B=0.2$ V.

(a) How far from the gate is the centroid of the trapped electrons?
(b) What is their areal density $N$?
(c) How well do the two readings fix the centroid, and what could falsify it?

Take electron barriers of 2.7 eV at the SiC and 3.1 eV at the polysilicon, measured from the Fermi level of the emitting electrode, and an oxide electron mass of 0.42 free-electron masses.

## Hints

1. The tunnelling barrier occupies a few nanometres next to the electrode that emits the electrons. Which quantity does a fixed current hold constant there?
2. Use Gauss's law to find on which side of a trapped electron the field changes, given your answer to hint 1.
3. The oxide voltage is the area under the field profile. Compare the added area for the two polarities.

## Solution

### What a fixed current fixes

Call the emitting electrode the cathode and the other one the anode. Let $z$ run from the cathode ($z=0$) to the anode ($z=d$), and let $F(z)$ be the field magnitude, so that an electron feels a force $qF$ towards the anode, with $q>0$. An electron at the cathode Fermi level meets the barrier

$$U(z)=\phi-qF_0z,\qquad F_0=F(0),$$

which falls to zero at the tunnelling distance $z_t=\phi/(qF_0)$.

Suppose that no charge is trapped within this distance, and that the trapped charge is spread uniformly over the oxide area. The barrier then depends on $F_0$ alone, and the current rises steadily with $F_0$. Equal current before and after trapping therefore means equal $F_0$. The image force adds the same function of $z$ to both barriers and does not alter this conclusion.

For the unstressed oxide, a numerical tunnelling calculation without the image force gives oxide voltages of 30.76 V (substrate injection) and 37.64 V (gate injection). It treats each emitter as a free-electron metal at 300 K. The digits belong to that model: an emitter mass of 0.3 free-electron masses raises the two voltages by about 1.2 V and 1.4 V. The cathode fields and tunnelling distances are

$$F_0=\frac{30.76\ \text{V}}{50\ \text{nm}}=6.15\ \text{MV/cm},\qquad z_t=\frac{2.7\ \text{V}}{0.615\ \text{V/nm}}=4.4\ \text{nm},$$

$$F_0=\frac{37.64\ \text{V}}{50\ \text{nm}}=7.53\ \text{MV/cm},\qquad z_t=\frac{3.1\ \text{V}}{0.753\ \text{V/nm}}=4.1\ \text{nm}.$$

### From charge to voltage

The electric field component along $+z$ is $-F$, because the force on an electron is opposite to the field. For $n(z)$ trapped electrons per unit volume the charge density is $-qn$, and Gauss's law reads

$$\frac{d(-F)}{dz}=\frac{-qn}{\varepsilon}\quad\Longrightarrow\quad \frac{dF}{dz}=\frac{qn(z)}{\varepsilon}.$$

The field keeps its value $F_0$ at the cathode and is larger on the anode side of the charge. Integrating once,

$$F(z)=F_0+\frac{q}{\varepsilon}\int_0^z n(z')\,dz'.$$

The oxide voltage is the integral of $F$ over the thickness. In the double integral, a given $z'$ contributes for all $z$ between $z'$ and $d$, a length $d-z'$. Exchanging the order of integration gives

$$V=F_0d+\frac{q}{\varepsilon}\int_0^d n(z')\,(d-z')\,dz'.$$

The first term is the voltage before trapping, so the second is the shift. Each electron counts in proportion to its distance from the anode.

The terminal voltage also contains the work-function difference, which is constant, and the band bending in the two electrodes. At the cathode the bending is unchanged because $F_0$ is unchanged. At the anode it changes slightly, and this is estimated below.

### The centroid

Let $x$ be the distance from the gate, and define

$$N=\int_0^d n\,dx,\qquad \bar x=\frac1N\int_0^d x\,n\,dx .$$

For substrate injection the anode is the gate, and the distance to the anode is $x$. For gate injection the anode is the substrate, and the distance is $d-x$. Hence

$$A=\frac{qN}{\varepsilon}\,\bar x,\qquad B=\frac{qN}{\varepsilon}\,(d-\bar x).$$

Adding the two removes $\bar x$, and dividing $A$ by the sum removes $N$:

$$A+B=\frac{qNd}{\varepsilon},\qquad \frac{\bar x}{d}=\frac{A}{A+B}.$$

For the given shifts,

$$\frac{\bar x}{d}=\frac{0.6}{0.6+0.2}=0.75,\qquad \bar x=37.5\ \text{nm}.$$

The centroid lies at 75 percent of the thickness from the gate, or 12.5 nm from the SiC. Substrate injection shows the larger shift because the extra field then extends over the 37.5 nm between charge and gate. In gate injection it extends over 12.5 nm.

Both $A$ and $B$ are changes of magnitude. The signed gate voltages move by $+0.6$ V and $-0.2$ V, and the signed values must not be put into the formula. The two polarities may be read at different currents, since $F_0d$ cancels separately in each.

### The density

The charge raises the field by

$$f=\frac{qN}{\varepsilon}=\frac{A+B}{d}=\frac{0.8\ \text{V}}{50\ \text{nm}}=0.016\ \text{V/nm}=0.16\ \text{MV/cm}.$$

With $\varepsilon=3.9\,\varepsilon_0=3.45\times10^{-11}$ F/m,

$$N=\frac{\varepsilon f}{q}=\frac{(3.45\times10^{-11})(1.6\times10^{7})}{1.602\times10^{-19}}\ \text{m}^{-2}=3.45\times10^{11}\ \text{cm}^{-2}.$$

### Checks on the argument

The assumption of a fixed cathode field can be tested by not imposing it. For a charge sheet of this density at $0.75d$, Poisson's equation was solved at a trial voltage, the current was computed from the barrier transmission, and the voltage was varied until the current returned to 1 µA/cm². The shifts came out as 0.6000 V and 0.2000 V. Including the image force, with an image permittivity of 2.15, lowered the initial oxide voltages to about 28.4 V and 34.9 V (a finer mesh at the interface adds about 0.05 V, and a permittivity of 3.9 gives 29.3 V and 36.0 V). With the permittivity of 2.15 both shifts stayed the same to the digits quoted.

The flat-band voltage offers a cross-check. At flat band the field at the substrate is zero, so the field of the trapped electrons lies between them and the gate. The gate voltage must rise by $qN\bar x/\varepsilon$, which equals $A$. While the barrier region is free of charge, it repeats the moment already given by $A$. A measured flat-band shift different from $A$ points to a changed interface-state charge, to trapped charge inside the barrier at the SiC (Variation 1), or to a failure of another assumption.

Two readings yield two moments and no more. Half the charge at $0.65d$ and half at $0.85d$ gives the same pair of shifts as one sheet at $0.75d$.

### How well the centroid is fixed

Let $r=A/(A+B)$. Differentiating,

$$dr=\frac{(A+B)\,dA-A\,(dA+dB)}{(A+B)^2}=\frac{B\,dA-A\,dB}{(A+B)^2}.$$

For independent errors of standard deviation $\delta$ in each shift, the two terms add in quadrature:

$$\sigma_r=\frac{\delta\sqrt{A^2+B^2}}{(A+B)^2}.$$

With $\delta=0.010$ V this is $0.010\times0.632/0.64=0.0099$, or 0.5 nm in 50 nm.

Systematic effects can be larger. Each estimate below starts from the sheet at $0.75d$ and changes one thing.

- **Holes.** During gate injection the SiC is the anode and can emit holes. For a hole barrier of 3.0 eV and a hole mass of 0.58 free-electron masses, both rough, holes carry 1.8 percent of the current before trapping and 3.8 percent after, because the trapped electrons raise the field at the SiC. Fewer electrons are then needed for the same total current, and $B$ falls to 0.177 V. The apparent centroid is about $0.77d$. This estimate depends steeply on the two rough inputs. A barrier of 2.9 eV raises the hole shares to 10 and 19 percent and gives $B=0.085$ V and $0.88d$. A mass of 0.5 with the 3.0 eV barrier gives 21 and 35 percent and a negative $B$ of about $-0.02$ V. The hole current must therefore be shown to be small before the gate-injection reading is used. This counts only holes that tunnel from the SiC valence band. At such fields energetic electrons can also create holes in the oxide or at the anode, and some of these may be trapped during the reading; that effect is not included.
- **Temperature.** If the readings after the stress, in both polarities, are taken 10 K hotter than those before it, with barrier heights held fixed, the shifts become 0.574 V and 0.177 V. The apparent centroid is $0.765d$, and the inferred density is about 6 percent too low. These values assume metal-like emitters with states far below the Fermi level. If the supply ends at a band edge held 0.1 eV or 0.05 eV below the Fermi level, the apparent centroid becomes $0.78d$ or $0.80d$, and the density is 10 or 15 percent too low.
- **Anode band bending.** Depletion of polysilicon doped to $10^{20}$ cm⁻³ adds about 7 mV to $A$, and accumulation in the SiC adds about 3 mV to $B$ in a Thomas-Fermi estimate, or about 5 mV for a quantised layer. The apparent centroid is $0.748d$ to $0.749d$. The polysilicon term grows as the active doping falls, to 14 mV at $5\times10^{19}$ cm⁻³ and 36 mV at $2\times10^{19}$ cm⁻³.
- **Trapping during the reading.** A current of 1 µA/cm² injects $6.2\times10^{12}$ electrons/cm² each second. If a fraction $5.5\times10^{-4}$ of them is captured, $N$ grows by 1 percent per second.

### The model beside a real device

An oxide of about 50 nm and an SiC barrier near 2.7 eV are roughly typical of SiC power MOSFETs. The reading fields are not typical of operation: a gate drive of roughly 15 to 20 V puts about 3 to 4 MV/cm across such an oxide. After trapping, the highest field here is 7.7 MV/cm, at the anode in gate injection, about 77 percent of a rough breakdown field of 10 MV/cm. The p-type body matters too. It accumulates holes under negative gate bias, while the source supplies inversion electrons under positive bias, so neither reading needs deep depletion of the SiC. Two assumptions are open to doubt. The first is that the trapped charge is uniform over the area. At the density found here the electrons are on average about 17 nm apart, which is comparable with their 12.5 nm distance from the SiC, so the cathode field varies from place to place. The effect of this is not included in the shifts above. A rough estimate with randomly placed point charges and a local one-dimensional barrier lowers $A$ by about 0.02 V, leaves $B$ almost unchanged and gives an apparent centroid near $0.74d$. The second is that the barrier region contains no trapped charge, since real traps can lie close to the SiC interface. The first variation estimates the effect of such charge for two example profiles; it does not set a bound.

## Variation 1: charge that reaches into the barrier

*The same density $N$ is spread uniformly over the half of the oxide next to the SiC. Its true centroid is again $0.75d$. What centroid do the readings suggest?*

Begin with one sheet at a distance $s<z_t$ from the SiC, during substrate injection. It thins the barrier beyond $s$, so the cathode field must fall by some $\eta$ to restore the current:

$$U=\phi-q(F_0-\eta)z-qf\,(z-s)\,\theta(z-s),$$

where $\theta$ is the unit step. Neglect the change of the current's prefactor and hold the tunnelling exponent, proportional to $\int\sqrt U\,dz$, fixed to first order in $f$. The moving end point contributes nothing, because $\sqrt U$ vanishes there. With $U_0=\phi(1-z/z_t)$,

$$\eta\int_0^{z_t}\frac{z\,dz}{\sqrt{U_0}}=f\int_s^{z_t}\frac{(z-s)\,dz}{\sqrt{U_0}}.$$

Substitute $u=1-z/z_t$ and write $u_s=1-s/z_t$. Both sides carry the factor $z_t^2/\sqrt\phi$, which cancels. The remaining integrals are

$$\int_0^1\frac{1-u}{\sqrt u}\,du=2-\frac23=\frac43,\qquad \int_0^{u_s}\frac{u_s-u}{\sqrt u}\,du=\left(2-\frac23\right)u_s^{3/2}=\frac43u_s^{3/2}.$$

Hence $\eta=f(1-s/z_t)^{3/2}$, and the voltage shift is

$$\Delta V=f\left[(d-s)-d\left(1-\frac{s}{z_t}\right)^{3/2}\right].$$

At $s=z_t$ this joins the earlier law. As $s\to0$ it vanishes: charge at the cathode surface leaves the field throughout the oxide unchanged at fixed current. For the present $f$, a sheet 1 nm from the SiC gives 0.24 V, whereas the simple law would give $0.016\times49=0.78$ V.

For the uniform layer, average the loss $\eta d$ over its width $d/2$:

$$fd\,\frac{1}{d/2}\int_0^{z_t}\left(1-\frac{s}{z_t}\right)^{3/2}ds=fd\,\frac{2z_t/5}{d/2}=0.8\ \text{V}\times\frac{0.4\times4.39}{25}=0.056\ \text{V}.$$

This predicts $A=0.544$ V, and the full current calculation gives 0.542 V. The layer ends 25 nm from the gate, so $B$ remains 0.200 V. The readings suggest

$$\frac{\bar x}{d}=\frac{0.542}{0.742}=0.731,$$

about 1 nm too close to the gate, with a density 7 percent too low. From $A$ and $B$ alone, the correction requires an assumed profile. The flat-band shift $\Delta V_{fb}=qN\bar x/\varepsilon$, however, counts charge inside the SiC-side barrier in full. Used in place of $A$ it gives $0.600/(0.600+0.200)=0.75$, the true centroid, provided that the interface-state charge is unchanged and the barrier at the gate is free of charge.

## Variation 2: positive charge as well

*Electrons of density $N$ sit at $0.7d$ from the gate, and half as many positive charges sit at $0.3d$. What do the readings give?*

Poisson's equation is linear, and both sheets lie outside the barriers, so their shifts add, with a minus sign for the positive charge. With $fd=0.8$ V,

$$A=0.8\,(0.7-0.5\times0.3)=0.44\ \text{V},\qquad B=0.8\,(0.3-0.5\times0.7)=-0.04\ \text{V}.$$

The sum, 0.40 V, correctly gives a net density of $N/2$. The ratio is $0.44/0.40=1.1$, a point outside the oxide. The formula has returned the centroid of the net charge, which need not lie where any charge is. A negative $A$ or $B$ beside a positive sum is therefore a sign of mixed charge, provided that reading errors and the systematic effects above are too small to cause it. Two positive shifts do not rule mixed charge out.

The numerical output below lists the values used here.

## Calculated quantities

```
oxide thickness: 50.0 nm; permittivity ratio: 3.9
read current density: 1.0e-06 A/cm2; temperature: 300 K
electron barriers SiC, poly: 2.7, 3.1 eV
oxide electron mass: 0.42 m0
given shifts sub, gate: 0.60, 0.20 V
centroid from gate / thickness: 0.7500
centroid from gate: 37.50 nm
centroid from substrate: 12.50 nm
field step at charge: 0.160 MV/cm
trapped electron density: 3.448e+11 cm^-2
fresh oxide drop, substrate inj.: 30.76 V
fresh oxide drop, gate inj.: 37.64 V
cathode field, substrate inj.: 6.152 MV/cm
cathode field, gate inj.: 7.529 MV/cm
tunnel distance, substrate inj.: 4.39 nm
tunnel distance, gate inj.: 4.12 nm
simulated shift, substrate inj.: 0.6000 V
simulated shift, gate inj.: 0.2000 V
simulated centroid fraction: 0.7500
flat-band shift: 0.6000 V
mixed-sign test centroid fraction: 1.100
image force, fresh drops: 28.36, 34.89 V
image force, shifts: 0.6000, 0.2000 V
sheet 1 nm from SiC, first-order shift: 0.241 V
sheet 2 nm from SiC, first-order shift: 0.447 V
sheet 3 nm from SiC, first-order shift: 0.610 V
half-oxide spread, shifts: 0.542, 0.200 V
half-oxide spread, first-order sub shift: 0.544 V
half-oxide spread, apparent centroid: 0.731
hole barrier, mass: 3.0 eV, 0.58 m0
hole current share before, after: 1.80, 3.82 %
with holes, gate-injection shift: 0.177 V
with holes, apparent centroid: 0.773
10 K hotter reading, shifts: 0.574, 0.177 V
10 K hotter reading, apparent centroid: 0.765
poly depletion change (1e20 cm^-3): 7.2 mV
SiC accumulation change: 3.0 mV
with band bending, apparent centroid: 0.749
reading error per shift: 0.010 V
resulting centroid error: 0.0099 of d = 0.49 nm
electrons injected per second: 6.24e+12 cm^-2
capture share adding 1% charge per second: 5.5e-04
anode field after trapping, substrate inj.: 6.31 MV/cm
anode field after trapping, gate inj.: 7.69 MV/cm
share of rough 10 MV/cm breakdown field: 77 %
```
